# Level-Shifted Aufbau Filling for Core-Hole States: Retention, Instability and Cure: test program

```python
"""State-targeted energy projection for non-aufbau UHF determinants.

Result under test.  F + eta*Q (Q = projector on the current empty orbitals)
filled by aufbau keeps the current determinant for one step when
    eta > eta_min = max eig(F_occ,occ) - min eig(F_virt,virt),
with a rotation angle <= atan(2*|F_virt,occ|/margin)/2, margin = eta - eta_min.
Near a stationary state the rotation error theta is mapped to
    (1 - D^-1 H) theta,  D = diag(e_a - e_i + eta),  H = orbital Hessian,
so saddle points repel the iteration.  Rescaling the couplings F_ai by
(e_a - e_i + eta)/(e_a - e_i) replaces D by the unshifted gaps.
Orbitals: C[spin], orthonormal columns, the first n[spin] are occupied.
All energies are in hartree unless a label says otherwise.
"""
import numpy as np
from scipy.linalg import expm
from scipy.constants import physical_constants
from pyscf import gto, scf

rng = np.random.default_rng(7)


def load(mol, keep=None):
    """Integrals in the symmetrically orthogonalized basis."""
    keep = np.arange(mol.nao) if keep is None else np.array(keep)
    pick = np.ix_(keep, keep)
    S = mol.intor("int1e_ovlp")[pick]
    h = (mol.intor("int1e_kin") + mol.intor("int1e_nuc"))[pick]
    eri = mol.intor("int2e")[np.ix_(keep, keep, keep, keep)]
    s, U = np.linalg.eigh(S)
    X = (U / np.sqrt(s)) @ U.T
    root = (U * np.sqrt(s)) @ U.T
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri, X, X, X, X, optimize=True)
    return (X @ h @ X, eri, mol.energy_nuc()), root


def densities(C, n):
    return [C[s][:, :n[s]] @ C[s][:, :n[s]].T for s in (0, 1)]


def fock_energy(system, C, n):
    h, eri, nuc = system
    P = densities(C, n)
    J = np.einsum("pqrs,rs->pq", eri, P[0] + P[1])
    F = [h + J - np.einsum("prqs,rs->pq", eri, P[s]) for s in (0, 1)]
    E = nuc + 0.5 * sum(np.sum(P[s] * (h + F[s])) for s in (0, 1))
    return F, E


def levels(F, C, n):
    """Diagonalize F separately in the occupied and the empty space."""
    occ, virt = C[:, :n], C[:, n:]
    eo, U = np.linalg.eigh(occ.T @ F @ occ)
    ev, V = np.linalg.eigh(virt.T @ F @ virt)
    return eo, ev, np.hstack([occ @ U, virt @ V])


def fill(F, C, n, eta, rescale=False):
    """Shift the empty space by eta, diagonalize, order by energy."""
    eo, ev, B = levels(F, C, n)
    G = B.T @ F @ B
    if rescale:
        gap = ev[:, None] - eo[None, :]
        G[n:, :n] *= (gap + eta) / gap
        G[:n, n:] = G[n:, :n].T
    G[n:, n:] += eta * np.eye(len(ev))
    return B @ np.linalg.eigh(G)[1]


def shift_for(F, C, n, margin):
    eo, ev, _ = levels(F, C, n)
    return max(0.0, eo[-1] - ev[0] + margin)


def shifted_step(system, C, n, margin, rescale=False):
    F, _ = fock_energy(system, C, n)
    return [fill(F[s], C[s], n[s], shift_for(F[s], C[s], n[s], margin),
                 rescale) for s in (0, 1)]


def overlap_step(system, C, n):
    """Unshifted diagonalization; occupy by overlap with the old space."""
    F, _ = fock_energy(system, C, n)
    new = []
    for s in (0, 1):
        U = np.linalg.eigh(F[s])[1]
        weight = np.sum((C[s][:, :n[s]].T @ U) ** 2, axis=0)
        new.append(U[:, np.argsort(-weight, kind="stable")])
    return new


def iterate(C, n, step, limit=6000, tol=1e-11):
    changes = []
    for _ in range(limit):
        new = step(C)
        P, R = densities(C, n), densities(new, n)
        changes.append(np.sqrt(sum(np.sum((P[s] - R[s]) ** 2)
                                   for s in (0, 1))))
        C = new
        if changes[-1] < tol:
            return C, changes
    raise AssertionError("iteration did not converge")


def late_rate(changes):
    return (changes[-1] / changes[-7]) ** (1 / 6)


def rotated(C, n, vec):
    """Rotate occupied orbitals i by sum_a theta_ai * (orbital a)."""
    new, start = [], 0
    for s in (0, 1):
        N = C[s].shape[1]
        size = (N - n[s]) * n[s]
        theta = vec[start:start + size].reshape(N - n[s], n[s])
        start += size
        K = np.zeros((N, N))
        K[n[s]:, :n[s]] = theta
        K[:n[s], n[s]:] = -theta.T
        new.append(C[s] @ expm(K))
    return new


def rotation_from(reference, C, n):
    parts = []
    for s in (0, 1):
        M = reference[s].T @ C[s][:, :n[s]]
        parts.append((M[n[s]:] @ np.linalg.inv(M[:n[s]])).ravel())
    return np.concatenate(parts)


def hessian(system, C, n):
    """Orbital Hessian and gaps; C must be canonical and stationary."""
    eri = system[1]
    F, _ = fock_energy(system, C, n)
    O = [C[s][:, :n[s]] for s in (0, 1)]
    V = [C[s][:, n[s]:] for s in (0, 1)]
    gaps, rows = [], []
    for s in (0, 1):
        e = np.diag(C[s].T @ F[s] @ C[s])
        gaps.append((e[n[s]:, None] - e[None, :n[s]]).ravel())
        row = []
        for t in (0, 1):
            block = 2 * np.einsum("pqrs,pa,qi,rb,sj->aibj", eri, V[s], O[s],
                                  V[t], O[t], optimize=True)
            if s == t:
                block -= np.einsum("pqrs,pa,qb,ri,sj->aibj", eri, V[s], V[s],
                                   O[s], O[s], optimize=True)
                block -= np.einsum("pqrs,pa,qj,rb,si->aibj", eri, V[s], O[s],
                                   V[s], O[s], optimize=True)
            row.append(block.reshape(V[s].shape[1] * n[s], -1))
        rows.append(np.hstack(row))
    gap = np.concatenate(gaps)
    return np.vstack(rows) + np.diag(gap), gap


def canonical(system, C, n):
    F, _ = fock_energy(system, C, n)
    return [levels(F[s], C[s], n[s])[2] for s in (0, 1)]


def shift_vector(system, C, n, margin):
    F, _ = fock_energy(system, C, n)
    etas = [shift_for(F[s], C[s], n[s], margin) for s in (0, 1)]
    sizes = [(C[s].shape[1] - n[s]) * n[s] for s in (0, 1)]
    return np.repeat(etas, sizes), etas


def modes(H, denominators):
    """Eigenvalues mu and eigenvectors of D^-1 H for positive D."""
    assert denominators.min() > 0
    r = 1 / np.sqrt(denominators)
    mu, W = np.linalg.eigh(r[:, None] * H * r[None, :])
    return mu, r[:, None] * W


def response(C, n, vec, step, t=1e-5):
    """Derivative of the real iteration map along vec."""
    plus = rotation_from(C, step(rotated(C, n, t * vec)), n)
    minus = rotation_from(C, step(rotated(C, n, -t * vec)), n)
    return (plus - minus) / (2 * t)


def turn_and_bound(F, C, n, margin):
    eo, ev, _ = levels(F, C, n)
    new = fill(F, C, n, eo[-1] - ev[0] + margin)
    sine = np.linalg.norm(C[:, n:].T @ new[:, :n], 2)
    coupling = np.linalg.norm(C[:, n:].T @ F @ C[:, :n], 2)
    return (np.degrees(np.arcsin(min(1.0, sine))),
            np.degrees(0.5 * np.arctan(2 * coupling / margin)), coupling)


# ---- one-step retention for random matrices with strong coupling ----
largest = 0.0
for _ in range(300):
    A = rng.normal(size=(8, 8))
    A = A + A.T
    A[3:, :3] *= 5
    A[:3, 3:] *= 5
    angle, bound, _ = turn_and_bound(A, np.eye(8), 3, rng.uniform(0.05, 5))
    assert angle <= bound + 1e-5 and angle < 45
    largest = max(largest, angle)
print(f"random matrices: largest turn = {largest:.3f} deg")

# ---- water with an oxygen 1s hole ----
mol = gto.M(atom="O 0 0 0; H 0 0.757 0.587; H 0 -0.757 0.587",
            basis="6-31g", verbose=0)
xyz = mol.atom_coords(unit="Angstrom")
b1, b2 = xyz[1] - xyz[0], xyz[2] - xyz[0]
bond = np.linalg.norm(b1)
print(f"water: O-H = {bond:.4f} angstrom, angle = "
      f"{np.degrees(np.arccos(b1 @ b2 / bond**2)):.2f} deg")
water, root = load(mol)
neutral = scf.RHF(mol)
neutral.conv_tol = 1e-12
neutral.kernel()
assert neutral.converged
C0 = root @ neutral.mo_coeff
n = (5, 4)
order = [1, 2, 3, 4, 0] + list(range(5, mol.nao))
guess = [C0.copy(), C0[:, order]]
F, E_guess = fock_energy(water, guess, n)
eo, ev, _ = levels(F[1], guess[1], n[1])
print(f"water: basis functions = {mol.nao}, neutral E = {neutral.e_tot:.6f}")
print(f"guess: E = {E_guess:.6f}, beta HOMO = {eo[-1]:.4f}, "
      f"beta hole = {ev[0]:.4f}, eta_min = {eo[-1] - ev[0]:.4f}")
for margin in (0.1, 1.0, 10.0):
    angle, bound, coupling = turn_and_bound(F[1], guess[1], n[1], margin)
    assert angle <= bound + 1e-5
    print(f"guess: margin = {margin:.1f}, |F_vo| = {coupling:.4f}, "
          f"turn = {angle:.3f} deg, bound = {bound:.3f} deg")

cured = lambda C: shifted_step(water, C, n, 1.0, rescale=True)
hole, changes = iterate(guess, n, cured)
hole = canonical(water, hole, n)
F, E_hole = fock_energy(water, hole, n)
other, other_changes = iterate(guess, n, lambda C: overlap_step(water, C, n))
E_other = fock_energy(water, other, n)[1]
assert abs(E_hole - E_other) < 1e-8
eo, ev, _ = levels(F[1], hole[1], n[1])
eta_min = eo[-1] - ev[0]
assert eta_min > 1
core_weight = (C0[:, 0] @ hole[1][:, n[1]]) ** 2
assert core_weight > 0.9
to_ev = physical_constants["Hartree energy in eV"][0]
print(f"core hole, rescaled: E = {E_hole:.6f}, steps = {len(changes)}")
print(f"core hole, overlap filling: E = {E_other:.6f}, "
      f"steps = {len(other_changes)}")
print(f"core hole: overlap^2 of hole with neutral 1s = {core_weight:.5f}")
print(f"core ionization energy = {E_hole - neutral.e_tot:.5f} hartree"
      f" = {(E_hole - neutral.e_tot) * to_ev:.2f} eV")
print(f"core hole: beta HOMO = {eo[-1]:.4f}, hole level = {ev[0]:.4f}, "
      f"eta_min = {eta_min:.4f}")

# the threshold is sharp at the stationary state
P = densities(hole, n)[1]
kept = []
for offset in (-1e-3, 1e-3):
    new = fill(F[1], hole[1], n[1], eta_min + offset)[:, :n[1]]
    kept.append(np.sum((P @ new) ** 2))
assert abs(kept[0] - (n[1] - 1)) < 1e-6 and abs(kept[1] - n[1]) < 1e-6
print(f"beta electrons kept at eta_min -/+ 0.001: "
      f"{kept[0]:.4f} / {kept[1]:.4f}")

# Hessian against energies, curvature signs
H, gap = hessian(water, hole, n)
vec = rng.normal(size=len(gap))
vec /= np.linalg.norm(vec)
t = 1e-3
E_plus, E_minus = [fock_energy(water, rotated(hole, n, q * vec), n)[1]
                   for q in (t, -t)]
assert abs((E_plus + E_minus - 2 * E_hole) / (2 * t * t)
           - vec @ H @ vec) < 1e-3
curvature = np.linalg.eigvalsh(H)
negative = int(np.sum(curvature < 0))
above = int(np.sum(eo > ev[0]))
assert negative >= above >= 1
assert np.all(np.diag(H) <= gap + 1e-9)
print(f"core hole: rotations = {len(gap)}, negative curvatures = {negative}, "
      f"occupied above hole = {above}")
print(f"core hole: lowest curvature = {curvature[0]:.4f}")

# local map of the pure shift: saddle repels for every margin
for margin in (1.0, 5.0, 20.0):
    step = lambda C: shifted_step(water, C, n, margin)
    eta, etas = shift_vector(water, hole, n, margin)
    mu, W = modes(H, gap + eta)
    assert np.sum(mu < 0) == negative
    predicted = vec - (H @ vec) / (gap + eta)
    found = response(hole, n, vec, step)
    assert np.linalg.norm(found - predicted) < 1e-3 * np.linalg.norm(predicted)
    x = W[:, 0] / np.linalg.norm(W[:, 0])
    growth = x @ response(hole, n, x, step)
    assert growth > 1 and abs(growth / (1 - mu[0]) - 1) < 1e-3
    print(f"pure shift: margin = {margin:.1f}, beta eta = {etas[1]:.4f}, "
          f"growth = {1 - mu[0]:.4f}, measured = {growth:.4f}")

# the pure shift started from the guess loses the hole
C, lost = guess, None
for k in range(1, 301):
    C = shifted_step(water, C, n, 1.0)
    filled = np.sum((C[1][:, :n[1]].T @ hole[1][:, n[1]]) ** 2)
    if lost is None and filled > 0.5:
        lost = k
E_fallen = fock_energy(water, C, n)[1]
assert lost is not None and E_fallen < E_hole - 1
print(f"pure shift from guess, margin 1: hole lost at step {lost}, "
      f"E after {k} steps = {E_fallen:.6f}")

# local map with rescaled couplings, and that of overlap filling
M0 = np.eye(len(gap)) - H / gap[:, None]
for step in (cured, lambda C: overlap_step(water, C, n)):
    found = response(hole, n, vec, step)
    assert np.linalg.norm(found - M0 @ vec) < 1e-3 * np.linalg.norm(M0 @ vec)
radius = np.max(np.abs(np.linalg.eigvals(M0)))
assert radius < 1
theta = rotation_from(hole, guess, n)
norms = []
for _ in range(len(changes)):
    norms.append(np.linalg.norm(M0 @ theta - theta))
    theta = M0 @ theta
assert abs(late_rate(norms) - late_rate(changes)) < 0.03
print(f"rescaled: spectral radius, all rotations = {radius:.4f}")
print(f"rescaled: late rate from the guess, linear map = "
      f"{late_rate(norms):.4f}, measured = {late_rate(changes):.4f}")

# ---- lithium 1s -> 2p: parity forbids the fall ----
atom = gto.M(atom="Li 0 0 0", basis="6-311g", spin=1, verbose=0)
labels = atom.ao_labels(fmt=None)
keep = [i for i, q in enumerate(labels) if "s" in q[2] or q[3] == "z"]
odd = np.array(["p" in labels[i][2] for i in keep])
lithium, _ = load(atom, keep)
m = (2, 1)


def pure_parity(C):
    """Remove round-off of the wrong parity from every orbital."""
    clean = []
    for c in C:
        is_odd = np.sum(c[odd] ** 2, axis=0) > 0.5
        clean.append(np.where(odd[:, None] == is_odd[None, :], c, 0.0))
    return clean


def parity_basis(first_odd):
    N = len(odd)
    blocks = []
    for flag in (first_odd, not first_odd):
        index = np.where(odd == flag)[0]
        U = np.linalg.eigh(lithium[0][np.ix_(index, index)])[1]
        B = np.zeros((N, len(index)))
        B[index] = U
        blocks.append(B)
    return np.hstack(blocks)


start = [parity_basis(False), parity_basis(True)]
rates, energies = [], []
for margin in (0.5, 1.0, 2.0, 4.0):
    step = lambda C: pure_parity(shifted_step(lithium, C, m, margin))
    C, changes = iterate(start, m, step, tol=1e-10)
    C = pure_parity(canonical(lithium, C, m))
    energies.append(fock_energy(lithium, C, m)[1])
    H, gap = hessian(lithium, C, m)
    same = []
    for s in (0, 1):
        p = np.sum(C[s][odd] ** 2, axis=0) > 0.5
        same.append((p[m[s]:, None] == p[None, :m[s]]).ravel())
    same = np.concatenate(same)
    eta, etas = shift_vector(lithium, C, m, margin)
    mu_allowed, _ = modes(H[np.ix_(same, same)], (gap + eta)[same])
    mu_all, W = modes(H, gap + eta)
    assert mu_allowed[0] > 0 > mu_all[0]
    predicted = np.max(np.abs(1 - mu_allowed))
    assert abs(predicted - (1 - mu_allowed[0])) < 1e-12
    rates.append(late_rate(changes))
    assert abs(rates[-1] - predicted) < 3e-3
    print(f"Li: margin = {margin:.1f}, beta eta = {etas[1]:.4f}, "
          f"rate = {predicted:.5f}, measured = {rates[-1]:.5f}, "
          f"steps = {len(changes)}, forbidden growth = {1 - mu_all[0]:.4f}")
    if margin == 0.5:
        li_state, li_falling = C, W[:, 0] / np.linalg.norm(W[:, 0])
        li_eta_min = etas[1] - margin
assert np.all(np.diff(rates) > 0)
assert np.ptp(energies) < 1e-8
print(f"Li core-excited: E = {energies[0]:.6f}, "
      f"beta eta_min = {li_eta_min:.4f}")

seed = 1e-4
C = rotated(li_state, m, seed * li_falling)
for k in range(1, 501):
    C = shifted_step(lithium, C, m, 0.5)
E_seeded = fock_energy(lithium, C, m)[1]
assert E_seeded < energies[0] - 1
print(f"Li with parity-breaking seed {seed:.0e} rad: "
      f"E after {k} steps = {E_seeded:.6f}")

print("tests ok")
```

Running it gives:

```
random matrices: largest turn = 44.119 deg
water: O-H = 0.9579 angstrom, angle = 104.42 deg
water: basis functions = 13, neutral E = -75.983948
guess: E = -55.423352, beta HOMO = -1.5057, beta hole = -20.5606, eta_min = 19.0549
guess: margin = 0.1, |F_vo| = 0.4710, turn = 1.294 deg, bound = 41.970 deg
guess: margin = 1.0, |F_vo| = 0.4710, turn = 1.241 deg, bound = 21.644 deg
guess: margin = 10.0, |F_vo| = 0.4710, turn = 0.876 deg, bound = 2.691 deg
core hole, rescaled: E = -56.075502, steps = 51
core hole, overlap filling: E = -56.075502, steps = 51
core hole: overlap^2 of hole with neutral 1s = 0.99998
core ionization energy = 19.90845 hartree = 541.74 eV
core hole: beta HOMO = -1.1110, hole level = -19.2682, eta_min = 18.1572
beta electrons kept at eta_min -/+ 0.001: 3.0000 / 4.0000
core hole: rotations = 76, negative curvatures = 4, occupied above hole = 4
core hole: lowest curvature = -19.3129
pure shift: margin = 1.0, beta eta = 19.1572, growth = 20.3127, measured = 20.3127
pure shift: margin = 5.0, beta eta = 23.1572, growth = 4.8626, measured = 4.8626
pure shift: margin = 20.0, beta eta = 38.1572, growth = 1.9656, measured = 1.9656
pure shift from guess, margin 1: hole lost at step 4, E after 300 steps = -75.508394
rescaled: spectral radius, all rotations = 0.6373
rescaled: late rate from the guess, linear map = 0.6373, measured = 0.6373
Li: margin = 0.5, beta eta = 2.2123, rate = 0.94653, measured = 0.94653, steps = 355, forbidden growth = 5.2337
Li: margin = 1.0, beta eta = 2.7123, rate = 0.95565, measured = 0.95565, steps = 425, forbidden growth = 3.1170
Li: margin = 2.0, beta eta = 3.7123, rate = 0.96699, measured = 0.96699, steps = 565, forbidden growth = 2.0585
Li: margin = 4.0, beta eta = 5.7123, rate = 0.97821, measured = 0.97821, steps = 839, forbidden growth = 1.5293
Li core-excited: E = -5.258396, beta eta_min = 1.7123
Li with parity-breaking seed 1e-04 rad: E after 500 steps = -7.432026
tests ok
```
